# Transverse spreads of angular momentum and the Robertson bound: a program that tests the result

```python
"""
Result under test, with hbar = 1:
in a joint eigenstate |j,m> of J^2 and Jz,
    <Jx^2> = <Jy^2> = (j(j+1) - m^2)/2,
and among these states the Robertson bound
    (spread of Jx)(spread of Jy) >= |<Jz>|/2
is an equality only for m = j or m = -j.

j : total angular momentum quantum number
m : eigenvalue of Jz
The operators are sums over 2j spins one half (Pauli matrices / 2).
The state |j,m> is the equal-weight sum of all spin products with
j+m spins up. No ladder matrix elements are put in.
"""
import numpy as np

PAULI = (
    np.array([[0, 1], [1, 0]], dtype=complex),
    np.array([[0, -1j], [1j, 0]], dtype=complex),
    np.array([[1, 0], [0, -1]], dtype=complex),
)
TOL = 1e-10


def total_spin(count):
    """Return Jx, Jy, Jz for `count` spins one half."""
    operators = []
    for pauli in PAULI:
        total = np.zeros((2**count, 2**count), dtype=complex)
        for site in range(count):
            left = np.eye(2**site)
            right = np.eye(2**(count - site - 1))
            total += np.kron(np.kron(left, pauli / 2), right)
        operators.append(total)
    return operators


def symmetric_state(count, ups):
    """Equal-weight sum of products with `ups` spins up (bit 0 = up)."""
    state = np.array(
        [1.0 if count - bin(index).count("1") == ups else 0.0
         for index in range(2**count)], dtype=complex)
    return state / np.linalg.norm(state)


def mean(operator, state):
    return np.vdot(state, operator @ state)


def mean_square(operator, state):
    return np.linalg.norm(operator @ state)**2


def variance(operator, state):
    average = mean(operator, state).real
    return np.linalg.norm(operator @ state - average * state)**2


def clean(value):
    """Round away numerical noise and negative zero for printing."""
    return round(float(value), 9) + 0.0


table = {}
for count in range(8):
    j = count / 2
    jx, jy, jz = total_spin(count)
    assert np.allclose(jx @ jy - jy @ jx, 1j * jz, atol=TOL)
    j_squared = jx @ jx + jy @ jy + jz @ jz
    raising, lowering = jx + 1j * jy, jx - 1j * jy
    for ups in range(count, -1, -1):
        m = ups - j
        state = symmetric_state(count, ups)

        # The constructed vector really is the state |j,m>.
        assert np.allclose(j_squared @ state, j * (j + 1) * state, atol=TOL)
        assert np.allclose(jz @ state, m * state, atol=TOL)

        # Means and symmetrized correlation vanish.
        assert abs(mean(jx, state)) < TOL
        assert abs(mean(jy, state)) < TOL
        assert abs(mean(raising @ raising, state)) < TOL
        assert abs(mean(jx @ jy + jy @ jx, state)) < TOL

        # Mean squares against the derived formula.
        square_x = mean_square(jx, state)
        square_y = mean_square(jy, state)
        formula = (j * (j + 1) - m**2) / 2
        assert abs(square_x - formula) < TOL
        assert abs(square_y - formula) < TOL

        # Quadratic form whose positivity gives the bound.
        for lam in (-2.0, -1.0, 0.3, 1.0, 1.7):
            norm_squared = mean_square(jx + 1j * lam * jy, state)
            assert abs(norm_squared
                       - ((1 + lam**2) * formula - lam * m)) < TOL

        # Product of spreads, bound, and the excess over the bound.
        product = np.sqrt(variance(jx, state) * variance(jy, state))
        bound = abs(mean(jx @ jy - jy @ jx, state)) / 2
        excess = product - bound
        assert abs(bound - abs(m) / 2) < TOL
        assert excess > -TOL
        assert abs(excess - (j - abs(m)) * (j + abs(m) + 1) / 2) < TOL

        # The excess is half the squared norm after an outward step.
        if m >= 0:
            assert abs(excess - mean_square(raising, state) / 2) < TOL
        if m <= 0:
            assert abs(excess - mean_square(lowering, state) / 2) < TOL

        # Saturation happens at the ends of the ladder and nowhere else.
        saturated = abs(excess) < 1e-8
        assert saturated == (abs(m) == j)
        table[(j, m)] = (square_x, square_y, product, bound, excess)

# Limits of the statement, shown for j = 2 (four spins one half).
jx, jy, jz = total_spin(4)
raising = jx + 1j * jy

# A superposition of m = 2 and m = 0: the mean squares differ.
mixed = (symmetric_state(4, 4) + symmetric_state(4, 2)) / np.sqrt(2)
mixed_x, mixed_y = mean_square(jx, mixed), mean_square(jy, mixed)
mixed_link = mean(raising @ raising, mixed).real
assert abs(mixed_x - mixed_y) > 0.1
assert abs(mixed_x - mixed_y - mixed_link) < TOL

# An eigenstate of Jx with eigenvalue 1, from exchanging x and z axes.
exchange = (PAULI[0] + PAULI[2]) / np.sqrt(2)
exchange_all = np.eye(1)
for _ in range(4):
    exchange_all = np.kron(exchange_all, exchange)
x_state = exchange_all @ symmetric_state(4, 3)
assert np.allclose(jx @ x_state, x_state, atol=TOL)
x_var_x, x_var_y = variance(jx, x_state), variance(jy, x_state)
x_mean_z = mean(jz, x_state).real
assert abs(x_var_x * x_var_y - x_mean_z**2 / 4) < TOL
assert np.linalg.norm(jz @ x_state - x_mean_z * x_state) > 0.1

print("All table entries except m are in units of hbar^2")
print("product = (spread of Jx)(spread of Jy); bound = Robertson")
for j in (2.0, 2.5):
    print(f"j = {j:.1f}, j(j+1) = {j * (j + 1):.2f}")
    print("    m   <Jx^2>   <Jy^2>  product    bound   excess")
    for m in np.arange(j, -j - 0.5, -1.0):
        row = " ".join(f"{clean(v):8.4f}" for v in table[(j, float(m))])
        print(f"{m + 0.0:5.1f} {row}")
print("Superposition (|2,2> + |2,0>)/sqrt(2):")
print(f"  <Jx^2> = {clean(mixed_x):.4f} hbar^2")
print(f"  <Jy^2> = {clean(mixed_y):.4f} hbar^2")
print(f"  Re<J+^2> = {clean(mixed_link):.4f} hbar^2")
print("Eigenstate of Jx, j = 2, eigenvalue 1 hbar:")
print(f"  variance of Jx = {clean(x_var_x):.4f} hbar^2")
print(f"  variance of Jy = {clean(x_var_y):.4f} hbar^2")
print(f"  <Jz> = {clean(x_mean_z):.4f} hbar")
print("no test failed")
```

It prints:

```
All table entries except m are in units of hbar^2
product = (spread of Jx)(spread of Jy); bound = Robertson
j = 2.0, j(j+1) = 6.00
    m   <Jx^2>   <Jy^2>  product    bound   excess
  2.0   1.0000   1.0000   1.0000   1.0000   0.0000
  1.0   2.5000   2.5000   2.5000   0.5000   2.0000
  0.0   3.0000   3.0000   3.0000   0.0000   3.0000
 -1.0   2.5000   2.5000   2.5000   0.5000   2.0000
 -2.0   1.0000   1.0000   1.0000   1.0000   0.0000
j = 2.5, j(j+1) = 8.75
    m   <Jx^2>   <Jy^2>  product    bound   excess
  2.5   1.2500   1.2500   1.2500   1.2500   0.0000
  1.5   3.2500   3.2500   3.2500   0.7500   2.5000
  0.5   4.2500   4.2500   4.2500   0.2500   4.0000
 -0.5   4.2500   4.2500   4.2500   0.2500   4.0000
 -1.5   3.2500   3.2500   3.2500   0.7500   2.5000
 -2.5   1.2500   1.2500   1.2500   1.2500   0.0000
Superposition (|2,2> + |2,0>)/sqrt(2):
  <Jx^2> = 3.2247 hbar^2
  <Jy^2> = 0.7753 hbar^2
  Re<J+^2> = 2.4495 hbar^2
Eigenstate of Jx, j = 2, eigenvalue 1 hbar:
  variance of Jx = 0.0000 hbar^2
  variance of Jy = 2.5000 hbar^2
  <Jz> = 0.0000 hbar
no test failed
```
